Dear colleague,

For a two-electron ion of large nuclear charge $Z$, I derive here the error that a radially complete orbital basis, cut at large angular momentum, leaves in the second-order correlation energy, and how it scales with that angular momentum, the range parameter and the short-range weight.

## Scales and the decomposition

I use hartree atomic units, a fixed point nucleus and the nonrelativistic singlet ground state. The interaction treated as a perturbation is

$$w=w_{\rm lr}+\lambda w_{\rm sr},\qquad w_{\rm lr}=\frac{\operatorname{erf}(\mu r_{12})}{r_{12}},\qquad w_{\rm sr}=\frac{\operatorname{erfc}(\mu r_{12})}{r_{12}},$$

with $0\le\lambda\le1$. Measure lengths in units of $1/Z$ bohr. The Hamiltonian becomes $Z^2(H_0+w/Z)$, where $H_0$ is the sum of two hydrogen Hamiltonians and $\mu$ is replaced by

$$\nu=\mu/Z.$$

The second-order energy carries the factor $Z^2Z^{-2}$, so in hartree it is a function of $\nu$ and $\lambda$. I take $Z\to\infty$ at fixed $\nu$. A mean-field potential also enters with a factor $1/Z$, so the orbitals become hydrogenic and the reference state is $\Phi=e^{-r_1-r_2}/\pi$.

Let $a,b$ label real excited orbitals, continuum included, with scaled excitation energies $\Delta_a\ge3/8$. The second-order correlation energy (PT2) is the sum over double excitations,

$$E_2=-B(w,w),\qquad B(v,v')=\sum_{ab}\frac{\langle\Phi|v|ab\rangle\langle ab|v'|\Phi\rangle}{\Delta_a+\Delta_b}.$$

The form $B$ is symmetric and bilinear, and the orbitals do not depend on $\lambda$. Hence

$$E_2=E_{\rm lr}+\lambda E_{\rm lr\text{-}sr}+\lambda^2E_{\rm sr},$$

with $E_{\rm lr}=-B(w_{\rm lr},w_{\rm lr})$, $E_{\rm lr\text{-}sr}=-2B(w_{\rm lr},w_{\rm sr})$ and $E_{\rm sr}=-B(w_{\rm sr},w_{\rm sr})$. At $\lambda=1$ they add up to the Coulomb value $E_C$.

Expand $w=\sum_l w_l(r_1,r_2)P_l(\cos\theta)$, where $\theta$ is the angle between the two position vectors. Component $l$ excites both electrons to angular momentum $l$ and contributes an increment $\Delta E_l$. A radially complete basis that stops at $l=L$ misses the tail $\sum_{l>L}\Delta E_l$. I write $x=l+\tfrac12$.

## Large angular momentum: the Coulomb cusp

A channel $l\ge1$ contains no single excitations, and its first-order wave function $f\Phi$ obeys

$$\left[-\tfrac12(\nabla_1^2+\nabla_2^2)+\partial_1+\partial_2\right]f=-\frac1{r_{12}},\qquad \partial_i=\frac{\partial}{\partial r_i}.$$

The cusp function $f_0=r_{12}/2$ reproduces the right side through the Laplacians and leaves the residual $\rho=(\partial_1+\partial_2)f_0=(r_1+r_2)(1-\cos\theta)/(2r_{12})$. Eliminating $1/r_{12}$ from $B$ with this relation gives

$$\Delta E_l=\langle f_0\,r_{12}^{-1}\rangle_l+\langle f_0\,\rho\rangle_l-B_l(\rho,\rho).$$

Here $B_l$ is the part of $B$ in channel $l$, and $\langle fg\rangle_l$ is the radial integral of $f_lg_l/(2x)$ with weight $16r_1^2r_2^2e^{-2(r_1+r_2)}$. Channel $l$ resolves separations of order $1/x$. There $\rho$ is of order $r_{12}$, two powers of $x$ below $1/r_{12}$, so the last term is of relative order $x^{-4}$.

Let $r_<$ and $r_>$ be the smaller and larger radius, and $y=\ln(r_>/r_<)$. The Legendre components are

$$(r_{12}^{-1})_l=\frac{e^{-ly}}{r_>},\qquad (f_0)_l=-\frac{r_<\,e^{-ly}(\cosh y+x\sinh y)}{2(x^2-1)}.$$

Integrating over $r_>$ at fixed $y$, and then expanding about $y=0$, gives

$$\langle f_0\,r_{12}^{-1}\rangle_l=-\frac{15}{64x(x^2-1)}\int_0^\infty\frac{e^{-2xy}(\cosh y+x\sinh y)}{\cosh^6(y/2)}\,dy=-\frac{45}{256x^4}\left(1+\frac{5}{8x^2}+\dots\right).$$

An integration by parts turns the second term into $\langle f_0^2(2-1/r_1-1/r_2)\rangle_l$, whose leading part is

$$\frac4{x^5}\int_0^\infty r^7\left(2-\frac2r\right)e^{-4r}dr\int_0^\infty e^{-2xy}(1+xy)^2dy=\frac{675}{2048x^6}.$$

Together,

$$\Delta E_l=-\frac{45}{256}\left(l+\tfrac12\right)^{-4}\left[1-\frac54\left(l+\tfrac12\right)^{-2}+O(l^{-4})\right].$$

The Euler–Maclaurin formula gives $\sum_{l>L}x^{-4}=\tfrac13(L+1)^{-3}-\tfrac16(L+1)^{-5}+\dots$ and $\sum_{l>L}x^{-6}=\tfrac15(L+1)^{-5}+\dots$. The Coulomb tail is therefore

$$T_L=-\frac{15}{256}(L+1)^{-3}\left[1-\frac54(L+1)^{-2}+O(L^{-4})\right].$$

It is independent of $Z$. A double hybrid contains $a_c$ times the Coulomb PT2 energy, so that term has the tail $a_cT_L$. Setting $\nu=0$ gives $w=\lambda/r_{12}$ and identifies $a_c=\lambda^2$. To push the leading tail below a tolerance $\epsilon$ you need

$$L+1>\left(\frac{15a_c}{256\,\epsilon}\right)^{1/3}.$$

## The random-phase approximation

Define the matrices $K_{ab}=\langle\Phi|w|ab\rangle$ and $\Delta=\operatorname{diag}(\Delta_a)$. The direct random-phase approximation (RPA), which sums ring diagrams without exchange, has the plasmon form

$$E_{\rm RPA}=\frac{Z^2}2\operatorname{Tr}\left[\left(\Delta^2+\frac4Z\Delta^{1/2}K\Delta^{1/2}\right)^{1/2}-\Delta-\frac{2K}Z\right].$$

In a finite basis, expansion in $1/Z$ cancels the terms of zeroth and first order in $K$ and leaves

$$E_{\rm RPA}=-2\sum_{ab}\frac{K_{ab}^2}{\Delta_a+\Delta_b}+O(1/Z)=2E_2+O(1/Z).$$

Because $K$ is block diagonal in $l$, the factor 2 holds for each increment, and the Coulomb tail is $2T_L$. At this order every PT2 energy in this letter carries over doubled. The $1/Z$ term is cubic in $K$, hence cubic in $\lambda$, and lies outside the three-term decomposition.

## Removing the cusp: the crossover in $l$

The representation $w_{\rm lr}=(2/\sqrt\pi)\int_0^\nu e^{-\kappa^2r_{12}^2}d\kappa$ shows that $w_{\rm lr}$ has bounded derivatives of every order with respect to $r_{12}^2$, which is linear in $\cos\theta$. Applying the squared angular momentum of one electron $n$ times to $w_{\rm lr}\Phi$ thus gives a function bounded by a polynomial times $\Phi$. Consequently $\sum_l[l(l+1)]^{2n}\|(w_{\rm lr})_lP_l\Phi\|^2$ is finite for every $n$. The energy denominators are at least $3/4$, so the long-range increments fall faster than any power of $l$ at every finite $\nu$.

To find their form, take $x$ and $\nu$ large at fixed

$$u=2x/\nu.$$

The electrons are then close together at a radius $R$, where $\Phi^2=e^{-4R}/\pi^2$. Their relative motion is locally a plane wave of energy $k^2=q^2+p^2$, with tangential wave number $q=x/R$ and radial wave number $p$. One unit of $l$ occupies a ring of area $2\pi x/R^2$ in the tangential plane, so

$$\Delta E_l\simeq-\int_0^\infty4\pi R^2dR\,\frac{e^{-4R}}{\pi^2}\,\frac{x}{4\pi^2R^2}\int_{-\infty}^\infty dp\,\frac{\tilde w(k)^2}{k^2},$$

where the Fourier transform of the interaction is $\tilde w=(4\pi/k^2)[\lambda+(1-\lambda)e^{-k^2/4\nu^2}]$. Substituting $t=4R$ and $p=q\tan\varphi$ gives

$$\Delta E_l\simeq-\frac{45}{256x^4}\left[\lambda^2+2\lambda(1-\lambda)G(u)+(1-\lambda)^2G(\sqrt2u)\right],$$

$$G(u)=\int_0^\infty\frac{t^5e^{-t}}{120}\,dt\;\frac8{3\pi}\int_{-\pi/2}^{\pi/2}\cos^4\!\varphi\;e^{-u^2/(t^2\cos^2\varphi)}\,d\varphi.$$

Both weights are normalised, so $G(0)=1$, and $\lambda=1$ recovers the Coulomb coefficient by a second route. Sorting by powers of $\lambda$, the long-range, mixed and short-range shares of the Coulomb increment are $G(\sqrt2u)$, $2G(u)-2G(\sqrt2u)$ and $1-2G(u)+G(\sqrt2u)$.

**Small $u$.** The averages of $t^{-2}$ and $\cos^{-2}\varphi$ are $1/20$ and $4/3$, so $G=1-u^2/15+O(u^4)$. The long-range share is $1-2u^2/15$, the mixed share is $2u^2/15$, and the short-range share is $O(u^4)$. These channels still follow the Coulomb power law.

**Large $u$.** With $\beta=u/t$, the normalised angular integral tends to $8e^{-\beta^2}[1-3/(2\beta^2)]/(3\sqrt\pi\beta)$. The exponent $t+u^2/t^2$ is smallest at $t_0=(2u^2)^{1/3}$, and Laplace's method with its first correction gives

$$G(u)\simeq\frac{2}{45\sqrt3}\,t_0^5\,e^{-3t_0/2}\left(1+\frac{113}{18t_0}\right).$$

Up to a power of $x$, the long-range increments therefore decay as

$$\exp\left[-3\cdot2^{1/3}(x/\nu)^{2/3}\right].$$

The decay is exponential in $l^{2/3}$. At fixed radius the cutoff is the Gaussian $e^{-x^2/2\nu^2R^2}$, but higher channels draw their weight from larger radii. With a pair density $e^{-\alpha R^2}$ in place of $e^{-4R}$, the same minimisation gives the plain exponential $e^{-\sqrt{2\alpha}\,x/\nu}$. The mixed share also vanishes faster than any power, so the power-law tail belongs to $E_{\rm sr}$ and enters with weight $\lambda^2$.

**Crossovers.** The long-range share falls to one half at $u=$ 2.84, that is, where $l+\tfrac12$ is 1.42 times $\mu/Z$. For an assumed weight $\lambda=$ 0.5, the cusp term $\lambda^2$ equals the rest of the bracket at $u=$ 4.88 and dominates beyond it.

## Small $\nu$

Expand the interaction:

$$w_{\rm lr}=\frac{2\nu}{\sqrt\pi}\left(1-\frac{\nu^2r_{12}^2}3+\frac{\nu^4r_{12}^4}{10}-\dots\right).$$

Since $P_l$ first appears in $r_{12}^{2l}$, channel $l\ge1$ contributes $O(\nu^{4l+2})$ to $E_{\rm lr}$ and $O(\nu^{2l+1})$ to $E_{\rm lr\text{-}sr}$. Neither a constant nor $r_1^2+r_2^2$ produces double excitations, so the $l=0$ coupling starts at $\nu^5$. The leading channel is thus $l=1$. With $d=\mathbf r_1\cdot\mathbf r_2$, its part of $w_{\rm lr}$ is

$$\frac{4\nu^3}{3\sqrt\pi}\,d\left[1-\frac35\nu^2(r_1^2+r_2^2)+\dots\right].$$

Define $M_1=B(d,d)$, $M_2=B(d,(r_1^2+r_2^2)d)$ and $M_3=B(d,1/r_{12})$. Then

$$E_{\rm lr}=-\frac{16\nu^6}{9\pi}\left[M_1-\frac65M_2\nu^2+O(\nu^4)\right],\qquad E_{\rm lr\text{-}sr}=-\frac{8M_3}{3\sqrt\pi}\nu^3+O(\nu^5),$$

and $E_{\rm sr}=E_C+8M_3\nu^3/(3\sqrt\pi)+O(\nu^5)$.

Solving the first-order equation for the source $d$ in the basis $r_1^mr_2^n\cos\theta\,\Phi$ with $1\le m,n\le4$ gives $M_1=$ 3.25, $M_2=$ 55.2 and $M_3=$ 0.189. The basis with $m,n\le3$ agrees within one percent.

The correction to $E_{\rm lr}$ equals its leading term at $\nu_c=\sqrt{5M_1/6M_2}=$ 0.221, so this regime requires $\nu\ll\nu_c$. In it, at fixed $\mu$, the long-range term falls as $Z^{-6}$ and the mixed term as $Z^{-3}$. The three terms of $E_2$ have orders $\nu^6$, $\lambda\nu^3$ and $\lambda^2$, so the crossover in $\lambda$ lies at order $\nu^3$. The first two are equal at

$$\lambda_*=\frac{2M_1}{3\sqrt\pi M_3}\,\nu^3.$$

## Large $\nu$

Now $w_{\rm sr}$ samples the coalescence density $n_0=\langle\Phi|\delta(\mathbf r_{12})|\Phi\rangle=1/(8\pi)$. The plane-wave expression, summed over channels, gives

$$E_{\rm sr}\simeq-8n_0\int_0^\infty\frac{(1-e^{-k^2/4\nu^2})^2}{k^4}\,dk=-\frac{\sqrt2-1}{6\sqrt\pi\,\nu^3}.$$

Let $\chi$ be the doubly excited part of the Coulomb first-order function. Bilinearity gives $E_{\rm lr\text{-}sr}+2E_{\rm sr}=2\langle\Phi|w_{\rm sr}|\chi\rangle$. Averaged over directions of $\mathbf r_{12}$, $\chi$ is its coalescence value plus the cusp term $\Phi r_{12}/2$, through first order in $r_{12}$. The required moments are $\int w_{\rm sr}\,d^3r=\pi/\nu^2$ and $\int r\,w_{\rm sr}\,d^3r=4\sqrt\pi/(3\nu^3)$. With the constant $D=-2\pi\langle\Phi|\delta(\mathbf r_{12})|\chi\rangle$,

$$E_{\rm lr\text{-}sr}\simeq-\frac D{\nu^2}+\frac{2\sqrt2-1}{6\sqrt\pi\,\nu^3},\qquad E_{\rm lr}\simeq E_C+\frac D{\nu^2}-\frac{\sqrt2}{6\sqrt\pi\,\nu^3}.$$

The long-range energy thus approaches $E_C$ as a power of $1/\nu$, while the angular momentum at which its fast convergence begins grows in proportion to $\nu$.

## Numbers for one ion

Take the hydrogenic model with $Z=$ 14, an assumed $\mu=$ 0.5 bohr$^{-1}$ and the assumed $\lambda=$ 0.5. Then $\nu=$ 0.0357, below $\nu_c$. The small-$\nu$ formulas give $E_{\rm lr}=$ −1.01 × 10⁻⁴ meV, including a correction of 2.6 percent, and $\lambda E_{\rm lr\text{-}sr}=$ −0.18 meV at leading order. The crossover weight is $\lambda_*=$ 2.9 × 10⁻⁴, far below the chosen $\lambda$.

By the channel counting above, the tail is $\lambda^2T_L+O(\nu^{2L+3})$, that of a double hybrid with $a_c=$ 0.25. The table evaluates the asymptotic tails in meV; the last three columns include the $(L+1)^{-2}$ correction.

| $L$ | Leading term of $T_L$ | Coulomb PT2, $T_L$ | Scaled PT2, $\lambda^2T_L$ | Coulomb direct RPA, $2T_L$ |
|---|---|---|---|---|
| 3 | −24.9 | −23.0 | −5.74 | −45.9 |
| 4 | −12.8 | −12.1 | −3.03 | −24.2 |
| 6 | −4.65 | −4.53 | −1.13 | −9.06 |
| 9 | −1.59 | −1.57 | −0.394 | −3.15 |

For a tolerance of 1 meV you need $L=$ 11 with the full Coulomb interaction and $L=$ 7 with the scaled one. At $L=3$, the part of the short-range term that the basis misses is larger than the long-range and mixed terms of this model together.